# The parabolic band in the ballistic nanowire MOSFET: comments in the margin

## The lines under comment

An n-channel wire carries electrons without scattering over one barrier between source and drain. At the top of the barrier, states with $k>0$ are filled according to the source Fermi level $\mu_S$ and states with $k<0$ according to the drain Fermi level. One subband with $g_v$ valleys and two spins takes part. Holes and tunnelling are left out, and the gate acts through a single capacitance $C$ per length.

Here $q>0$ is the elementary charge, $\eta=(\mu_S-E_{top})/k_BT$ and $u=qV_D/k_BT$, where $E_{top}$ is the band edge at the top of the barrier. Electron energies $E$ are counted from $E_{top}$. The Fermi integrals are

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{\varepsilon^j\,d\varepsilon}{1+e^{\varepsilon-\eta}}\quad(j>-1),\qquad F_{j-1}=\frac{dF_j}{d\eta},$$

so that $F_0=\ln(1+e^\eta)$ and $F_{-1}=1/(1+e^{-\eta})$. The lines are:

**(A)** $I=\dfrac{2qk_BTg_v}{h}\,[F_0(\eta)-F_0(\eta-u)]$

**(B)** $n_L=N\,[F_{-1/2}(\eta)+F_{-1/2}(\eta-u)]$, with $N=\dfrac{g_v}{2\hbar}\sqrt{\dfrac{2m^*k_BT}{\pi}}$

**(C)** In saturation, $v_{inj}=\dfrac{I}{qn_L}=v_T\,\dfrac{F_0(\eta)}{F_{-1/2}(\eta)}$, with $v_T=\sqrt{\dfrac{2k_BT}{\pi m^*}}$

**(D)** $q(V_G-V_T)=k_BT\eta+\dfrac{q^2n_L}{C}$

**(E)** At $T=0$, in saturation and for $C\ll C_Q$: $I=\dfrac{\pi\hbar C^2(V_G-V_T)^2}{2qm^*g_v}$

**(F)** At $T=0$, in saturation and for $C\gg C_Q$: $g_m\to G_0=\dfrac{2q^2g_v}{h}$

Saturation means that the drain terms, those with $\eta-u$, have vanished. The threshold $V_T$ is the gate voltage at which the barrier top, if it held no charge, would lie at $\mu_S$. The quantum capacitance is $C_Q=q^2\,\partial n_L/\partial(k_BT\eta)$, taken in saturation. At $T=0$ the product $k_BT\eta$ becomes the Fermi energy $E_F$.

The assumption examined is the parabolic band, $E=\hbar^2k^2/2m^*$. All other premises stay in place.

## Comment 1, on (A): the band shape has dropped out

The source-filled states carry

$$I_+=q\,2g_v\int_0^\infty\frac{dk}{2\pi}\,\frac1\hbar\frac{dE}{dk}\,f(E)=\frac{2qg_v}{h}\int_0^\infty f(E)\,dE .$$

The velocity contains $dE/dk$, the density of states contains $dk/dE$, and their product is one. The step needs an energy that rises steadily and without bound with $k$ from the band edge, and no parabola. Line (A) therefore survives any such band unaltered, provided that $\eta$ is held fixed.

## Comment 2, on (B): here the parabola enters

The same states hold the density

$$n_+=\frac{g_v}{\pi}\int_0^\infty\frac{dk}{dE}\,f(E)\,dE .$$

No velocity is present to cancel $dk/dE$. The parabola supplies $dk/dE=\sqrt{2m^*}/(2\hbar\sqrt E)$, and with $\Gamma(1/2)=\sqrt\pi$ the integral becomes $NF_{-1/2}(\eta)$. The drain-filled states add the second term of (B).

The mass in (C) and (E) is inherited from this step. A change of band shape thus reaches the current along one path: it alters the charge, the charge alters $\eta$ through (D), and $\eta$ alters (A).

## Comment 3, on $m^*$: what a graphene ribbon puts in its place

Take a model armchair graphene nanoribbon of width $W=$ 1.5 nm. Its carriers are assumed to obey a two-band Dirac dispersion with an assumed velocity $v=$ 10⁶ m/s. The transverse wave numbers of the two lowest subbands are assumed to be $\kappa=\pi/(3W)$ and $2\kappa$, and a valley number $g_v=$ 1 is assumed. From the edge of the lowest conduction subband,

$$E(k)=\sqrt{\Delta^2+\hbar^2v^2k^2}-\Delta,\qquad \Delta=\hbar v\kappa=\frac{\pi\hbar v}{3W}.$$

Moving $\Delta$ to the left and squaring gives $E^2+2\Delta E=\hbar^2v^2k^2$, or

$$\frac{\hbar^2k^2}{2m^*}=E\left(1+\frac{E}{2\Delta}\right),\qquad m^*=\frac{\Delta}{v^2}.$$

The parabola is the part of lowest order in $E/\Delta$, and its mass is the band-edge mass. All comparisons below use this mass.

For the model ribbon $\Delta=$ 0.460 eV, the gap is $2\Delta=$ 0.919 eV, and $m^*$ is 0.0808 free-electron masses. At 300 K the small parameter of the expansion is $\gamma=k_BT/\Delta=$ 0.0563.

## Comment 4, on (B) again: the first correction to the charge

Differentiating $k=\sqrt{2m^*E(1+E/2\Delta)}/\hbar$ gives

$$\frac{dk}{dE}=\frac{\sqrt{2m^*}}{2\hbar\sqrt E}\;\frac{1+E/\Delta}{\sqrt{1+E/2\Delta}}
=\frac{\sqrt{2m^*}}{2\hbar\sqrt E}\left(1+\frac{3E}{4\Delta}+\dots\right).$$

The coefficient is $1-\frac14=\frac34$. The added factor $E$ turns $\varepsilon^{-1/2}$ into $\varepsilon^{1/2}$ under the integral, and $\Gamma(3/2)=\frac12\Gamma(1/2)$ halves the coefficient once more:

$$n_+=N\left[F_{-1/2}(\eta)+\frac{3\gamma}{8}F_{1/2}(\eta)\right].$$

The drain-filled part receives the same correction with $\eta-u$ in place of $\eta$. The sign is positive because the hyperbola lies below its parabola, so that more values of $k$ fit below a given energy.

A check is available for $\eta\to-\infty$, where $f\to e^{\eta-E/k_BT}$. The full hyperbola then gives

$$\frac{n_+}{N}=e^{\eta}\sqrt{\frac{2}{\pi\gamma}}\;e^{1/\gamma}K_1(1/\gamma),$$

with $K_1$ the modified Bessel function. Its expansion for large argument begins with $e^\eta(1+3\gamma/8)$, in agreement with the bracket above, since both Fermi integrals tend to $e^\eta$.

## Comment 5, on (C): the injection velocity falls

With $\eta$ fixed, the numerator of $I/(qn_L)$ stays and the denominator grows. To first order

$$\frac{\delta v_{inj}}{v_{inj}}=-\frac{3\gamma}{8}\,\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)} .$$

Here and below, $\delta$ means the hyperbolic value minus the parabolic one. For the model ribbon at 300 K, $v_T=$ 189 km/s. The last column of the table integrates the full hyperbola.

| $\eta$ | $v_{inj}$, parabola (km/s) | $v_{inj}$, hyperbola (km/s) | reduction, first order (%) | reduction, full (%) |
|---|---|---|---|---|
| 0 | 217 | 211 | 2.7 | 2.6 |
| 4 | 348 | 328 | 6.3 | 5.7 |
| 8 | 478 | 431 | 12 | 9.9 |

For large $\eta$ the ratio $F_{1/2}/F_{-1/2}$ tends to $2\eta/3$, and the correction becomes $-E_F/4\Delta$. This holds at fixed Fermi energy. At fixed density the velocity falls by twice as much, $E_F/2\Delta$. The reason is that $n_L\propto\sqrt{E_F}$ in lowest order, so that $E_F$ must fall by $E_F/2\Delta$ in relative terms to undo a density excess of $E_F/4\Delta$. For large $\eta$ the size of the velocity correction therefore depends on the quantity that is held fixed.

## Comment 6, on (D): the gate decides how much of the correction is felt

A transistor is driven at fixed gate voltage, which fixes neither $\eta$ nor $n_L$ alone. Varying (D) in saturation at constant $V_G$ gives

$$k_BT\,\delta\eta+\frac{q^2N}{C}\left[F_{-3/2}\,\delta\eta+\frac{3\gamma}{8}F_{1/2}\right]=0 .$$

With $C_Q=q^2NF_{-3/2}/k_BT$ this is solved by

$$\delta\eta=-\frac{3\gamma}{8}\,\frac{C_Q}{C+C_Q}\,\frac{F_{1/2}}{F_{-3/2}} .$$

Since $\delta I/I=(F_{-1}/F_0)\,\delta\eta$ by (A),

$$\boxed{\;\frac{\delta I}{I}=-\frac{3k_BT}{8\Delta}\;\frac{C_Q}{C+C_Q}\;\frac{F_{1/2}(\eta)\,F_{-1}(\eta)}{F_0(\eta)\,F_{-3/2}(\eta)}\;}$$

The two capacitance limits can be read off:

- For $C\ll C_Q$ the middle factor is one. The gate fixes the charge, and the current takes the whole correction.
- For $C\gg C_Q$ the middle factor vanishes. The gate fixes $\eta$, and Comment 1 applies.

Far below threshold, $C_Q$ falls as $e^\eta$ while the last factor tends to one. At fixed gate voltage the correction to the current then vanishes as well.

As an example, let the ribbon have an assumed gate capacitance of 400 pF/m. At 300 K and $\eta=4$, which line (D) with the parabolic charge places at $V_G-V_T=$ 0.161 V, the boxed formula lowers the current by 2.6 %. The injection velocity at the same fixed $\eta$ falls by 6.3 %.

## Comment 7, on the passage to $T=0$: one equation for all $C$

At $T=0$ the source fills $0<k<k_F$, and in saturation $n_L=g_vk_F/\pi$. Scaled variables remove the constants:

$$x=\frac{\hbar vk_F}{\Delta},\qquad w=\frac{q(V_G-V_T)}{\Delta},\qquad C_\infty=\frac{q^2g_v}{\pi\hbar v},\qquad r=\frac{C_\infty}{C}.$$

Line (D) then reads

$$\sqrt{1+x^2}-1+rx=w .$$

Isolating the root gives $\sqrt{1+x^2}=1+w-rx$, and squaring gives a quadratic equation. Its positive solution with $1+w-rx>0$ can be written without a singularity at $r=1$:

$$x=\frac{w(w+2)}{\sqrt{(1+w)^2-1+r^2}+r(1+w)} .$$

The current is $I=(G_0\Delta/q)\left(\sqrt{1+x^2}-1\right)$. The parabola replaces $\sqrt{1+x^2}-1$ by $x^2/2$ in both places, with the solution $x_0=\sqrt{r^2+2w}-r$.

The next term of the root is $-x^4/8$. At fixed $w$ it shifts the solution by $\delta x=x_0^4/[8(x_0+r)]$, and the Fermi energy by $\delta E_F=-r\Delta\,\delta x$. With $E_0=\Delta x_0^2/2$, the parabolic Fermi energy,

$$\frac{\delta I}{I}=-\frac{r}{r+x_0}\,\frac{x_0^2}{4}=-\frac{E_0}{2\Delta}\,\frac{C_Q}{C+C_Q},\qquad C_Q=\frac{C_\infty}{x_0}.$$

This is also the limit of the boxed formula for large $\eta$, where $F_{1/2}/F_{-3/2}\to4\eta^2/3$ and $F_{-1}/F_0\to1/\eta$. The signs of the two shifts are opposite: at fixed gate voltage the hyperbolic channel holds more electrons and carries less current.

## Comment 8, on (E): two corrections of the same order

For large $r$ the lowest order is $x=w/r$, which reproduces (E). One step further,

$$I=\frac{\pi\hbar C^2(V_G-V_T)^2}{2qm^*g_v}\left[1-\frac{w}{r^2}-\frac{w^2}{4r^2}+\dots\right].$$

The term $w/r^2$ is present with a parabola too: it comes from the part of the gate voltage spent on raising $E_F$. The term $w^2/4r^2$ comes from the band shape. Both scale as $C^2$, so a smaller $C$ does not separate them. Their ratio is $w/4$, a quarter of the overdrive measured in units of $\Delta/q$.

For an assumed weak gate of 10 pF/m and an overdrive $V_G-V_T=$ 0.4 V, the first term is 1.4 % and the second 0.32 %.

## Comment 9, on (F): the quantum capacitance acquires a floor

Differentiating the equation of Comment 7 with respect to $w$ gives

$$\frac{g_m}{G_0}=\frac{\beta}{\beta+r},\qquad \beta=\frac{x}{\sqrt{1+x^2}},\qquad C_Q=\frac{C_\infty}{\beta}.$$

Here $\beta v$ is the group velocity at the Fermi energy. For the parabola, $\beta$ is replaced by $x_0$, which grows without bound as the overdrive rises. At any fixed $C$ the parabolic $g_m$ then approaches $G_0$, and $C\gg C_Q$ can be reached by voltage alone.

The hyperbola closes this route. Since $\beta<1$, $C_Q$ stays above $C_\infty$ and $g_m$ stays below $G_0/(1+r)$. Line (F) keeps its value $G_0$, but its condition $C\gg C_Q$ now cannot be met without $C\gg C_\infty$. For the model ribbon $C_\infty=$ 77.5 pF/m.

The first correction follows from $\delta\beta=\delta x-x_0^3/2$:

$$\frac{\delta g_m}{g_m}=\frac{r\,\delta\beta}{x_0(x_0+r)}=-\frac{r\,x_0^2\,(3x_0+4r)}{8\,(x_0+r)^2} .$$

It tends to $-x_0^2/2$ for large $r$ and vanishes in proportion to $r$ for small $r$.

## Comment 10, on the single subband: a lower ceiling

The second subband of the model begins at $2\Delta$ from midgap, which is $\Delta$ above the first edge. At $T=0$ the single-subband premise therefore requires $E_F<\Delta$, that is $x<\sqrt3$ and $\beta<\sqrt3/2$. Within this range

$$\frac{g_m}{G_0}<\frac{1}{1+2r/\sqrt3} .$$

With the gate of 400 pF/m the right-hand side is 0.817. The second subband starts to fill at $w=1+\sqrt3\,r$, or $V_G-V_T=$ 0.614 V.

## Comment 11, on size: both gates at one overdrive

The table holds for the model ribbon at $T=0$, in saturation and at $V_G-V_T=$ 0.4 V, with $G_0=$ 77.5 µS.

| quantity | $C=$ 10 pF/m | $C=$ 400 pF/m |
|---|---|---|
| $r=C_\infty/C$ | 7.75 | 0.194 |
| $I$, parabola (µA) | 0.221 | 23.1 |
| $I$, hyperbola (µA) | 0.221 | 22.2 |
| reduction of $I$, first order (%) | 0.31 | 4.7 |
| reduction of $I$, full (%) | 0.30 | 4.1 |
| $g_m/G_0$, parabola | 0.0142 | 0.855 |
| $g_m/G_0$, hyperbola | 0.0141 | 0.803 |

The weak gate passes on a larger share $C_Q/(C+C_Q)$ of the correction, yet its current changes by the smaller fraction. Its Fermi energy is lower, and the correction is the product of this share and $E_0/2\Delta$. The strong gate suppresses the share but drives the electrons further up the band, to $E_F=$ 0.286 eV on the hyperbola, still below the second subband.